# Log-periodic Dirac–Coulomb levels for Zα above one: a program that tests the result

```python
"""
Result under test: for a Dirac electron in -Z/r with zeta = Z*alpha > |kappa|,
solutions near r = 0 go as cos(nu ln r + theta), nu = sqrt(zeta^2 - kappa^2).
With a cutoff of fixed shape at radius R, the set of levels in the gap
-mc^2 < E < mc^2 is asymptotically periodic in ln R with period pi/nu,
so it has no limit for R -> 0.

Symbols: eps = E/(mc^2), rest energy included; s = r/(reduced Compton length);
S = cutoff radius in the same unit; G, F = large and small radial functions;
phi = angle with tan(phi) = F/G.  Levels are found by direct integration of
the equation for phi; formulas with Gamma functions are the side being tested.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import odeint, quad
from scipy.optimize import brentq
from scipy.special import loggamma

ALPHA = const.fine_structure
MC2 = const.m_e * const.c**2 / const.e                      # eV
COMPTON = const.hbar / (const.m_e * const.c) * 1e10         # angstrom
BOHR = COMPTON / ALPHA                                      # angstrom
S_FAR = 300.0
TOL = dict(rtol=1e-11, atol=1e-11, mxstep=50000)


def outer_angle(eps, S, zeta, kappa):
    """Angle at S of the solution that decays at infinity."""
    def slope(y, t):
        p = y[0]
        return [kappa * math.sin(2 * p) - zeta
                - math.exp(t) * (eps - math.cos(2 * p))]
    start = -0.5 * math.acos(eps + zeta / S_FAR)
    return odeint(slope, [start], [math.log(S_FAR), math.log(S)], **TOL)[-1, 0]


def inner_angle(eps, S, zeta, kappa, shape):
    """Angle at S of the solution regular at the origin of the cut-off field."""
    def slope(y, t):
        p, s = y[0], math.exp(t)
        if shape == "shell":
            depth = zeta / S
        else:
            depth = zeta / (2 * S) * (3 - (s / S)**2)
        return [kappa * math.sin(2 * p) - s * (eps + depth - math.cos(2 * p))]
    start = 0.0 if kappa < 0 else -math.pi / 2
    end = math.log(S)
    return odeint(slope, [start], [end - 12.0, end], **TOL)[-1, 0]


def mismatch(eps, S, zeta, kappa=-1, shape="shell"):
    return (outer_angle(eps, S, zeta, kappa)
            - inner_angle(eps, S, zeta, kappa, shape))


def level(n, S, zeta):
    return brentq(lambda e: mismatch(e, S, zeta) - n * math.pi,
                  -1.0, 0.99, xtol=1e-13)


def lowest_levels(S, zeta, count=3):
    first = math.ceil(mismatch(-1.0, S, zeta) / math.pi)
    return first, np.array([level(first + i, S, zeta) for i in range(count)])


def departure_radius(n, zeta, kappa=-1, shape="shell"):
    """Cutoff at which level n reaches eps = -1."""
    f = lambda t: mismatch(-1.0, math.exp(t), zeta, kappa, shape) - n * math.pi
    return math.exp(brentq(f, -26.0, -0.7, xtol=1e-12))


Z, kappa = 170, -1
zeta = Z * ALPHA
nu = math.sqrt(zeta**2 - kappa**2)
period = math.pi / nu
factor = math.exp(period)
eta = math.atan(zeta / math.tan(zeta) / nu)


def coulomb_numbers(eps):
    root = math.sqrt(1 - eps**2)
    return root, zeta * eps / root, zeta / root


def theta(eps):
    """Phase in G ~ cos(nu ln s + theta), from Gamma functions."""
    root, N, K = coulomb_numbers(eps)
    return (nu * math.log(2 * root) + loggamma(-2j * nu).imag
            - loggamma(1 - N - 1j * nu).imag
            + math.atan2(-nu, K + kappa - N))


def amplitude(eps):
    root, N, K = coulomb_numbers(eps)
    size = math.exp(loggamma(-2j * nu).real - loggamma(1 - N - 1j * nu).real)
    return 2 * math.sqrt(1 + eps) * size * abs(K + kappa - N - 1j * nu)


def whittaker_pair(s, eps):
    """Decaying exact solution (G, F) in the pure Coulomb field."""
    root, N, K = coulomb_numbers(eps)
    x = 2 * root * s
    v = mp.re(mp.whitw(N + 0.5, 1j * nu, x)) / mp.sqrt(x)
    u = (K + kappa) * mp.re(mp.whitw(N - 0.5, 1j * nu, x)) / mp.sqrt(x)
    return math.sqrt(1 + eps) * (u + v), math.sqrt(1 - eps) * (u - v)


def levels_from_phase(S, count=3):
    f = lambda e: nu * math.log(S) + theta(e) + eta
    top = math.floor(f(-1 + 1e-9) / math.pi)
    return np.array([brentq(lambda e: f(e) - (top - i) * math.pi,
                            -1 + 1e-9, 0.99, xtol=1e-13)
                     for i in range(count)])


print(f"rest energy mc^2 = {MC2:.1f} eV")
print(f"reduced Compton length = {COMPTON:.6e} angstrom")
print(f"Z = {Z}, zeta = Z alpha = {zeta:.6f}, nu = {nu:.6f}")
print(f"period in ln R, pi/nu = {period:.5f}; factor in R = {factor:.4f}")

# The angle turns by pi in one logarithmic period, for both signs of kappa.
for k in (-1, 1):
    turn = quad(lambda p: 1 / (zeta - k * math.sin(2 * p)), 0, math.pi)[0]
    assert abs(turn - period) < 1e-8

# The Whittaker pair solves the radial equations and agrees with integration.
for e in (-0.6, 0.3):
    s0 = 0.7
    G, F = whittaker_pair(s0, e)
    dG = mp.diff(lambda s: whittaker_pair(s, e)[0], s0)
    dF = mp.diff(lambda s: whittaker_pair(s, e)[1], s0)
    scale = abs(G) + abs(F)
    assert abs(dG + kappa * G / s0 - (1 + e + zeta / s0) * F) < 1e-7 * scale
    assert abs(dF - kappa * F / s0 - (1 - e - zeta / s0) * G) < 1e-7 * scale
    p = outer_angle(e, s0, zeta, kappa)
    assert abs(G * math.sin(p) - F * math.cos(p)) < 1e-7 * scale
    # Cosine law near the origin, amplitude and phase included.
    for s in (1e-6, 7e-6, 5e-5):
        law = amplitude(e) * math.cos(nu * math.log(s) + theta(e))
        assert abs(whittaker_pair(s, e)[0] - law) < 20 * s * amplitude(e)

# For small R the shell interior gives F/G nearly free of energy and radius.
ratio_limit = 1 / math.tan(zeta) - 1 / zeta
for e in (-0.9, 0.9):
    assert abs(math.tan(inner_angle(e, 1e-7, zeta, -1, "shell"))
               - ratio_limit) < 1e-5
print(f"shell: limit of F/G at R = {ratio_limit:.6f}, eta = {eta:.6f} rad")

# Levels over successive logarithmic periods.
R_start = 2e-4
S_start = R_start / COMPTON
print("lowest three gap levels, shell cutoff (n = label of the lowest):")
table, labels = [], []
for j in range(4):
    S = S_start / factor**j
    first, eps = lowest_levels(S, zeta)
    table.append(eps)
    labels.append(first)
    print(f" R = {S*COMPTON:.4e} angstrom, n = {first}, E = "
          + ", ".join(f"{x*MC2:.1f}" for x in eps) + " eV")
limit_set = levels_from_phase(S_start)
print(" phase equation, same sequence: E = "
      + ", ".join(f"{x*MC2:.1f}" for x in limit_set) + " eV")
assert [b - a for a, b in zip(labels, labels[1:])] == [1, 1, 1]
assert np.max(np.abs(table[3] - limit_set)) < 3e-6
shrink = (table[1][0] - table[2][0]) / (table[2][0] - table[3][0])
assert abs(shrink / factor - 1) < 0.02
print(f" change of lowest level per period, integration error included, shrinks by {shrink:.2f}")

# A sequence displaced by half a period tends to another set: no limit.
S_half = S_start / factor**2.5
first_half, eps_half = lowest_levels(S_half, zeta)
half_set = levels_from_phase(S_half)
print(f" half period on: R = {S_half*COMPTON:.4e} angstrom, n = {first_half}, "
      "E = " + ", ".join(f"{x*MC2:.1f}" for x in eps_half) + " eV")
assert np.max(np.abs(eps_half - half_set)) < 1e-4
assert np.min(np.abs(eps_half[0] - limit_set)) > 0.05

# Slope of a level against ln R: finite difference against normalisation.
S2 = S_start / factor**2
n_mid, e_mid = labels[2] + 1, table[2][1]
h = 0.02
slope_num = (level(n_mid, S2 * math.exp(h), zeta)
             - level(n_mid, S2 * math.exp(-h), zeta)) / (2 * h)
nodes, weights = np.polynomial.legendre.leggauss(200)
lo, hi = math.log(S2), math.log(60.0)
norm = 0.0
for x, w in zip(nodes, weights):
    s = math.exp(0.5 * (hi - lo) * x + 0.5 * (hi + lo))
    G, F = whittaker_pair(s, e_mid)
    norm += 0.5 * (hi - lo) * w * s * float(G * G + F * F)
slope_formula = nu**2 * amplitude(e_mid)**2 / (zeta * norm)
assert slope_num > 0 and abs(slope_num / slope_formula - 1) < 2e-3
print(f"second level at R = {S2*COMPTON:.4e} angstrom:")
print(f" dE/dlnR by differences = {slope_num*MC2:.1f} eV")
print(f" dE/dlnR from amplitude and norm = {slope_formula*MC2:.1f} eV")

# Radii at which levels leave the gap at -mc^2.
print("departure radii (integration; closed formula; relative difference, integration error included):")
arg_gamma = loggamma(2j * nu).imag
print(f" arg Gamma(2 i nu) = {arg_gamma:.6f} rad")
deviation, radii = [], []
for n in range(4):
    R_num = departure_radius(n, zeta) * COMPTON
    R_formula = BOHR * math.exp((arg_gamma - eta - n * math.pi) / nu) / (2 * Z)
    deviation.append(R_num / R_formula - 1)
    radii.append(R_num)
    print(f" n = {n}: {R_num:.5e}; {R_formula:.5e} angstrom; "
          f"{deviation[-1]:.1e}")
print(f" first departure radius = {radii[0]/BOHR:.4e} bohr")
assert abs(deviation[3]) < 3e-6
assert abs(deviation[1] / deviation[2] / factor - 1) < 0.03

# The period does not depend on the cutoff shape or on the sign of kappa.
ball = departure_radius(2, zeta, -1, "ball") / departure_radius(
    3, zeta, -1, "ball")
p_half = departure_radius(3, zeta, 1, "ball") / departure_radius(
    4, zeta, 1, "ball")
assert abs(ball / factor - 1) < 1e-3 and abs(p_half / factor - 1) < 1e-3
print(f"radius ratio, charged ball: s1/2 {ball:.4f}, p1/2 {p_half:.4f}")

# Boundary condition retuned with R so that E = 0 stays a level.
print("retuned boundary condition holding one level at E = 0:")
tuned_limit = brentq(lambda e: theta(0.0) - theta(e) - math.pi, 1e-6, 0.99)
tuned = []
for S in (1e-2, 1e-4, 1e-6):
    base = outer_angle(0.0, S, zeta, kappa)
    tuned.append(brentq(lambda e: outer_angle(e, S, zeta, kappa)
                        - base - math.pi, 0.0, 0.99, xtol=1e-13))
    print(f" R = {S*COMPTON:.4e} angstrom: next level {tuned[-1]*MC2:.2f} eV")
print(f" limit from the phase: {tuned_limit*MC2:.2f} eV")
assert abs(tuned[2] - tuned_limit) < 1e-5
assert abs(tuned[1] - tuned_limit) < 0.1 * abs(tuned[0] - tuned_limit)

# Below zeta = 1 the limit exists and is approached as R^(2 gamma).
Z_low = 100
zeta_low = Z_low * ALPHA
gamma = math.sqrt(1 - zeta_low**2)
shifts = []
print(f"contrast Z = {Z_low}: point-nucleus level {gamma*MC2:.2f} eV")
for S in (1e-3, 1e-4):
    e = level(0, S, zeta_low)
    shifts.append(e - gamma)
    print(f" R = {S*COMPTON:.4e} angstrom: lowest level {e*MC2:.2f} eV")
power = math.log10(shifts[0] / shifts[1])
assert 0 < shifts[1] < 1e-4 and abs(power - 2 * gamma) < 0.02
print(f" power of R in the shift = {power:.4f}; 2 gamma = {2*gamma:.4f}")

print("checks complete")
```

Printed output:

```
rest energy mc^2 = 510999.0 eV
reduced Compton length = 3.861593e-03 angstrom
Z = 170, zeta = Z alpha = 1.240550, nu = 0.734142
period in ln R, pi/nu = 4.27927; factor in R = 72.1879
shell: limit of F/G at R = -0.463294, eta = 0.525032 rad
lowest three gap levels, shell cutoff (n = label of the lowest):
 R = 2.0000e-04 angstrom, n = 0, E = -215717.6, 295345.6, 429862.9 eV
 R = 2.7705e-06 angstrom, n = 1, E = -216211.2, 293540.8, 429259.2 eV
 R = 3.8380e-08 angstrom, n = 2, E = -216217.7, 293515.8, 429250.8 eV
 R = 5.3166e-10 angstrom, n = 3, E = -216217.8, 293515.5, 429250.7 eV
 phase equation, same sequence: E = -216217.8, 293515.5, 429250.7 eV
 change of lowest level per period, integration error included, shrinks by 72.43
 half period on: R = 4.5172e-09 angstrom, n = 3, E = 109940.0, 382573.2, 454980.8 eV
second level at R = 3.8380e-08 angstrom:
 dE/dlnR by differences = 57437.9 eV
 dE/dlnR from amplitude and norm = 57436.9 eV
departure radii (integration; closed formula; relative difference, integration error included):
 arg Gamma(2 i nu) = -1.747531 rad
 n = 0: 7.07977e-05; 7.04284e-05 angstrom; 5.2e-03
 n = 1: 9.75696e-07; 9.75625e-07 angstrom; 7.2e-05
 n = 2: 1.35151e-08; 1.35151e-08 angstrom; 1.0e-06
 n = 3: 1.87221e-10; 1.87221e-10 angstrom; 1.6e-08
 first departure radius = 1.3379e-04 bohr
radius ratio, charged ball: s1/2 72.1880, p1/2 72.1880
retuned boundary condition holding one level at E = 0:
 R = 3.8616e-05 angstrom: next level 354494.48 eV
 R = 3.8616e-07 angstrom: next level 353685.66 eV
 R = 3.8616e-09 angstrom: next level 353678.53 eV
 limit from the phase: 353678.47 eV
contrast Z = 100: point-nucleus level 349385.22 eV
 R = 3.8616e-06 angstrom: lowest level 349396.48 eV
 R = 3.8616e-07 angstrom: lowest level 349385.70 eV
 power of R in the shift = 1.3667; 2 gamma = 1.3675
checks complete
```
